**Threshold stress for a 90° rotation of the magnetization**

The program tests $\sigma_c=2K/(3\lambda)$, where $K$ is the in-plane uniaxial anisotropy, $\lambda$ the isotropic saturation magnetostriction and $\sigma_c$ the stress magnitude that cancels $K$. It relaxes the strain tensor in the full elastic and magnetoelastic energy and asserts that tension across the easy axis and compression along it both reach the threshold at this magnitude. It also asserts that the lowest-energy angle changes from 0° to 90° between 99% and 101% of $\sigma_c$, and that stress of the wrong sign causes no rotation. Further assertions compare the angle formula for misaligned stress, the strain threshold of a clamped film and the shift caused by a stray field with direct energy minimization or root finding. The thermal average is compared with an integration over directions that includes out-of-plane tilt. For $K=3$ kJ/m³ and $\lambda=2\times10^{-5}$ the output gives 100 MPa, a strain difference of 812 ppm and a plate field of 3.25 kV/cm. For the 100 nm disc at 300 K, an average $\sin^2\theta$ of 0.9, with $\theta$ measured from the easy axis, needs about 120 MPa. The piezoelectric response is taken as linear, and the edge figure is a geometrical area fraction, not an elastic calculation.

## Check in Python

```python
# Result under test: a uniaxial stress of magnitude sigma_c = 2 K / (3 lam)
# cancels an in-plane uniaxial anisotropy K (J/m3) in a magnet with isotropic
# saturation magnetostriction lam. Tension is positive; x is the easy axis,
# y the in-plane hard axis, theta the angle of the magnetization from x.
# The reference side minimizes the full elastic + magnetoelastic energy over
# the strain tensor; the derived formulas are compared with that minimum.
import numpy as np
from scipy.constants import k as k_B, mu_0
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive

K = 3.0e3            # anisotropy, J/m3
lam = 2.0e-5         # saturation magnetostriction
young = 160e9        # Young's modulus, Pa (rough, CoFeB-like)
nu = 0.3             # Poisson's ratio (rough)
M = 1.2e6            # magnetization, A/m (rough)
d_diff = 2.5e-9      # in-plane piezo coefficient difference, m/V (rough)
plate = 0.5e-3       # piezoelectric plate thickness, m
diameter, thick = 100e-9, 5e-9
T = 300.0
B_stray = 0.5e-3     # stray field, T

shear = young / (2 * (1 + nu))
lame = young * nu / ((1 + nu) * (1 - 2 * nu))
coupling = -3 * shear * lam      # magnetoelastic coupling constant, J/m3
delta = np.eye(3).ravel()
stiffness = lame * np.outer(delta, delta) + 2 * shear * np.eye(9)
compliance = np.linalg.inv(stiffness)


def direction(theta):
    return np.array([np.cos(theta), np.sin(theta), 0.0])


def magnetic_load(theta):
    m = direction(theta)
    return coupling * (np.outer(m, m).ravel() - delta / 3)


def relaxed_strain(theta, stress):
    return compliance @ (stress.ravel() - magnetic_load(theta))


def total_energy(theta, stress):
    e = relaxed_strain(theta, stress)
    elastic = 0.5 * e @ stiffness @ e
    work = (magnetic_load(theta) - stress.ravel()) @ e
    return K * np.sin(theta)**2 + elastic + work


def uniaxial(sigma, beta):
    n = direction(beta)
    return sigma * np.outer(n, n)


# The elastic model has the intended magnetostriction and Young's modulus.
zero = np.zeros((3, 3))
for phi in (0.0, 0.4, 1.1, np.pi / 2):
    n = direction(phi)
    strain_n = n @ relaxed_strain(0.0, zero).reshape(3, 3) @ n
    assert abs(strain_n - 1.5 * lam * (np.cos(phi)**2 - 1 / 3)) < 1e-12
pull = relaxed_strain(0.0, uniaxial(1e8, 0.0)) - relaxed_strain(0.0, zero)
assert abs(pull[0] * young / 1e8 - 1) < 1e-9

# Stress anisotropy from strain relaxation against -(3/2) lam sigma cos^2(phi).
for sigma in (-7e7, 1.3e8):
    for theta in (0.3, 0.9, 1.4):
        s = uniaxial(sigma, np.pi / 2)
        change = total_energy(theta, s) - total_energy(0.0, s)
        formula = (K - 1.5 * lam * sigma) * np.sin(theta)**2
        assert abs(change - formula) < 1e-5

# Threshold from equal energies of the two axes, for both ways of loading.
sigma_c = 2 * K / (3 * lam)


def axis_gap(sigma, beta):
    s = uniaxial(sigma, beta)
    return total_energy(np.pi / 2, s) - total_energy(0.0, s)


root_tension = brentq(lambda q: axis_gap(q, np.pi / 2), 0, 5e8)
root_compression = brentq(lambda q: axis_gap(q, 0.0), -5e8, 0)
assert abs(root_tension / sigma_c - 1) < 1e-7
assert abs(root_compression / sigma_c + 1) < 1e-7

# Lowest-energy angle just below and above threshold, and for the wrong sign.
angles = np.linspace(0, np.pi / 2, 901)


def best_angle(sigma, beta):
    s = uniaxial(sigma, beta)
    return np.degrees(angles[np.argmin([total_energy(t, s) for t in angles])])


for beta, sign in ((np.pi / 2, 1), (0.0, -1)):
    assert best_angle(0.99 * sign * sigma_c, beta) < 0.2
    assert best_angle(1.01 * sign * sigma_c, beta) > 89.8
    assert best_angle(-2 * sign * sigma_c, beta) < 0.2

# Misaligned stress: closed angle formula against direct minimization.
beta_mis = np.radians(85.0)


def tilted_angle(sigma, beta):
    S = 1.5 * lam * sigma
    return 0.5 * np.arctan2(S * np.sin(2 * beta), K + S * np.cos(2 * beta))


for beta in (beta_mis, np.radians(60.0)):
    for ratio in (0.5, 1.0, 1.2, 2.0):
        s = uniaxial(ratio * sigma_c, beta)
        found = minimize_scalar(lambda t: total_energy(t, s),
                                bounds=(0, np.pi / 2), method="bounded",
                                options={"xatol": 1e-8}).x
        assert abs(found - tilted_angle(ratio * sigma_c, beta)) < 1e-4
        if ratio == 1.0:
            assert abs(found - beta / 2) < 1e-4

# Film with in-plane strains fixed by the plate; other strains relax.
fixed, free = [0, 1, 3, 4], [2, 5, 6, 7, 8]


def clamped_energy(theta, strain_diff):
    e = np.zeros(9)
    e[0], e[4] = -strain_diff / 3, 2 * strain_diff / 3
    g = magnetic_load(theta)
    rhs = -g[free] - stiffness[np.ix_(free, fixed)] @ e[fixed]
    e[free] = np.linalg.solve(stiffness[np.ix_(free, free)], rhs)
    return K * np.sin(theta)**2 + 0.5 * e @ stiffness @ e + g @ e


strain_c = sigma_c * (1 + nu) / young
strain_root = brentq(lambda q: clamped_energy(np.pi / 2, q)
                     - clamped_energy(0.0, q), 0, 5e-3)
assert abs(strain_root / strain_c - 1) < 1e-7
field = strain_c / d_diff
voltage = field * plate

# Stray field along the magnetization: shift of the loss of stability.
shift_field = M * B_stray / (3 * lam)


def angle_in_field(sigma):
    s = uniaxial(sigma, np.pi / 2)
    e = [total_energy(t, s) - M * B_stray * np.cos(t) for t in angles]
    return np.degrees(angles[np.argmin(e)])


assert angle_in_field(0.99 * (sigma_c + shift_field)) < 0.2
assert angle_in_field(1.01 * (sigma_c + shift_field)) > 10

# Thermal average: in-plane Bessel formula against integration over the sphere.
volume = np.pi * diameter**2 / 4 * thick
barrier = K * volume / (k_B * T)
shape_energy = 0.5 * mu_0 * M**2      # thin-film limit


def mean_sin2(a):
    return 0.5 * (1 + ive(1, a / 2) / ive(0, a / 2))


a_90 = brentq(lambda a: mean_sin2(a) - 0.9, 0.1, 50)
shift_thermal = sigma_c * a_90 / barrier
azimuth = np.linspace(0, 2 * np.pi, 400, endpoint=False)[:, None]
tilt = np.linspace(-0.1, 0.1, 801)[None, :]
my2 = (np.sin(azimuth) * np.cos(tilt))**2
for stress_now in (0.9 * sigma_c, sigma_c, sigma_c + shift_thermal):
    excess = (1.5 * lam * stress_now - K) * volume / (k_B * T)
    exponent = (excess * my2
                - shape_energy * volume / (k_B * T) * np.sin(tilt)**2)
    weight = np.exp(exponent) * np.cos(tilt)
    average = np.sum(weight * my2) / np.sum(weight)
    # tolerance covers the small out-of-plane tilt that the formula omits
    assert abs(average - mean_sin2(excess)) < 1e-3

edge_fraction = 1 - (1 - 2 * thick / diameter)**2

print(f"magnetostriction: {lam:.1e}")
print(f"anisotropy K: {K/1e3:.1f} kJ/m3")
print(f"threshold stress, formula: {sigma_c/1e6:.1f} MPa")
print(f"threshold, tension across easy axis: {root_tension/1e6:.1f} MPa")
print(f"threshold, stress along easy axis: {root_compression/1e6:.1f} MPa")
for ratio in (0.5, 0.99, 1.01, 1.5):
    q = ratio * sigma_c
    print(f"aligned tension {q/1e6:.0f} MPa: coefficient of sin^2 "
          f"{(K-1.5*lam*q)/1e3:.2f} kJ/m3, "
          f"angle {best_angle(q, np.pi/2):.0f} deg")
print(f"misaligned stress axis: {np.degrees(beta_mis):.0f} deg")
for ratio in (0.5, 1.0, 1.2, 2.0):
    t = np.degrees(tilted_angle(ratio * sigma_c, beta_mis))
    print(f"  angle at {ratio*sigma_c/1e6:.0f} MPa: {t:.1f} deg")
print(f"Young's modulus (rough): {young/1e9:.0f} GPa")
print(f"Poisson's ratio (rough): {nu:.1f}")
print(f"threshold strain difference: {strain_c*1e6:.0f} ppm")
print(f"piezo coefficient difference (rough): {d_diff*1e12:.0f} pm/V")
print(f"plate field: {field/1e5:.2f} kV/cm")
print(f"plate thickness: {plate*1e3:.1f} mm")
print(f"plate voltage: {voltage:.0f} V")
print(f"magnetization (rough): {M/1e3:.0f} kA/m")
print(f"stray field: {B_stray*1e3:.1f} mT")
print(f"stress shift from stray field: {shift_field/1e6:.1f} MPa")
print(f"dot diameter: {diameter*1e9:.0f} nm")
print(f"dot thickness: {thick*1e9:.0f} nm")
print(f"dot volume: {volume*1e27:.0f} nm3")
print(f"temperature: {T:.0f} K")
print(f"zero-stress barrier KV/kT: {barrier:.1f}")
print(f"a for mean sin^2 = 0.9: {a_90:.2f}")
print(f"extra stress for mean sin^2 = 0.9: {shift_thermal/1e6:.1f} MPa")
print(f"total stress for it: {(sigma_c+shift_thermal)/1e6:.1f} MPa")
print(f"thin-film shape energy: {shape_energy/1e3:.0f} kJ/m3")
print(f"shape energy / K: {shape_energy/K:.0f}")
print(f"area within one thickness of rim: {100*edge_fraction:.0f} %")
print("checks complete")
```

Running it gives:

```
magnetostriction: 2.0e-05
anisotropy K: 3.0 kJ/m3
threshold stress, formula: 100.0 MPa
threshold, tension across easy axis: 100.0 MPa
threshold, stress along easy axis: -100.0 MPa
aligned tension 50 MPa: coefficient of sin^2 1.50 kJ/m3, angle 0 deg
aligned tension 99 MPa: coefficient of sin^2 0.03 kJ/m3, angle 0 deg
aligned tension 101 MPa: coefficient of sin^2 -0.03 kJ/m3, angle 90 deg
aligned tension 150 MPa: coefficient of sin^2 -1.50 kJ/m3, angle 90 deg
misaligned stress axis: 85 deg
  angle at 50 MPa: 4.9 deg
  angle at 100 MPa: 42.5 deg
  angle at 120 MPa: 65.5 deg
  angle at 200 MPa: 80.1 deg
Young's modulus (rough): 160 GPa
Poisson's ratio (rough): 0.3
threshold strain difference: 812 ppm
piezo coefficient difference (rough): 2500 pm/V
plate field: 3.25 kV/cm
plate thickness: 0.5 mm
plate voltage: 162 V
magnetization (rough): 1200 kA/m
stray field: 0.5 mT
stress shift from stray field: 10.0 MPa
dot diameter: 100 nm
dot thickness: 5 nm
dot volume: 39270 nm3
temperature: 300 K
zero-stress barrier KV/kT: 28.4
a for mean sin^2 = 0.9: 5.74
extra stress for mean sin^2 = 0.9: 20.2 MPa
total stress for it: 120.2 MPa
thin-film shape energy: 905 kJ/m3
shape energy / K: 302
area within one thickness of rim: 19 %
checks complete
```
